# Scanning-gate microscopy of a tight-binding chain: order of the conductance change: verification in Python

```python
# Scanning-gate model: infinite tight-binding chain with one site shifted by U.
# Result under test: T = 1/(1+(U/v)^2), so the loss 1-T starts as (U/v)^2.
# hop = hopping energy, energy = Fermi energy above the band bottom,
# q = wave number times spacing, v = dE/dq = 2 hop sin q (an energy).
# Energies in meV, lengths in nm. The simulation solves the lattice
# Schroedinger equation site by site and never uses the derived formulas.
import numpy as np
from scipy import constants as const
from scipy.special import expit

mass_ratio = 0.067
spacing = 10.0
energy = 2.0
tip = 1.0
defect = 0.5
meV = 1e-3 * const.e
hop = const.hbar**2 / (2 * mass_ratio * const.m_e * (spacing * 1e-9)**2) / meV
G0 = 2 * const.e**2 / const.h * 1e6     # microsiemens


def wave_number(E):
    return np.arccos(1 - E / (2 * hop))


def scatter(potential, E=energy):
    """Amplitudes (transmitted, reflected); phases refer to array site 0."""
    k = wave_number(E)
    n = len(potential)
    right, here = np.exp(1j * k * n), np.exp(1j * k * (n - 1))
    for shift in reversed(potential):
        right, here = here, (2 + (shift - E) / hop) * here - right
    incoming = (here - np.exp(1j * k) * right) / (-2j * np.sin(k))
    return 1 / incoming, (right - incoming) / incoming


def loss(potential, E=energy):
    return abs(scatter(potential, E)[1])**2


q = wave_number(energy)
v = 2 * hop * np.sin(q)
u = tip / v

# Dispersion from diagonalizing a ring, velocity from finite differences
N = 40
ring = 2 * hop * np.eye(N)
for n in range(N):
    ring[n, (n + 1) % N] -= hop
    ring[(n + 1) % N, n] -= hop
bloch = np.sort(2 * hop * (1 - np.cos(2 * np.pi * np.arange(N) / N)))
assert np.allclose(np.linalg.eigvalsh(ring), bloch, atol=1e-10)
step = 1e-4
slope = 2 * step / (wave_number(energy + step) - wave_number(energy - step))
assert abs(slope / v - 1) < 1e-6
assert abs(slope**2 / (energy * (4 * hop - energy)) - 1) < 1e-6

# Single shifted site: amplitudes, unitarity, several energies and both signs
for E in (0.3, 2.0, 9.0, 20.0):
    vE = 2 * hop * np.sin(wave_number(E))
    for U in (-7.0, -1.0, 0.2, 4.0):
        tr, rf = scatter([U], E)
        assert abs(tr - 1 / (1 + 1j * U / vE)) < 1e-10
        assert abs(rf + 1j * (U / vE) / (1 + 1j * U / vE)) < 1e-10
        assert abs(abs(tr)**2 + abs(rf)**2 - 1) < 1e-10

# Order of the loss, its coefficient, and the next coefficient
small = 0.01
order_clean = np.log2(loss([2 * small]) / loss([small]))
assert abs(order_clean - 2) < 1e-4
assert abs(loss([small]) * v**2 / small**2 - 1) < 1e-4
x = 0.05
next_coefficient = (abs(scatter([x * v])[0])**2 - 1 + x**2) / x**4
assert abs(next_coefficient - 1) < 0.01

# The clean-chain scan is featureless
scan_clean = []
for place in range(30):
    row = np.zeros(30)
    row[place] = tip
    scan_clean.append(abs(scatter(row)[0])**2)
assert np.ptp(scan_clean) < 1e-11

# Irregular tip: T is not even in its strength, yet the loss is second order
shape = np.random.default_rng(3).uniform(-1, 1, 12)
order_random = np.log2(loss(2e-3 * shape) / loss(1e-3 * shape))
assert abs(order_random - 2) < 0.02
assert abs(loss(shape) / loss(-shape) - 1) > 0.01


# Fixed defect at distance d from the tip
def two_sites(U, d):
    row = np.zeros(d + 1)
    row[0] = U
    row[d] = defect
    return abs(scatter(row)[0])**2


w = defect / v
r_def = -1j * w / (1 + 1j * w)
T_def = 1 / (1 + w**2)
r_tip = -1j * u / (1 + 1j * u)
for d in range(1, 31):
    ph = np.exp(2j * q * d)
    product = T_def / (1 + u**2) / abs(1 - r_tip * r_def * ph)**2
    assert abs(two_sites(tip, d) - product) < 1e-10
    h = 1e-3
    derivative = (two_sites(h, d) - two_sites(-h, d)) / (2 * h)
    assert abs(derivative - 2 * T_def / v * np.imag(r_def * ph)) < 1e-7
T_def_sim = abs(scatter([defect])[0])**2
weak = 0.1
fringe = [two_sites(weak, d) - T_def_sim for d in range(1, 31)]
fringe_strong = [two_sites(tip, d) - T_def_sim for d in range(1, 31)]
first_order_size = 2 * T_def * abs(r_def) / v

# Extended tip: screened-charge profile
width = 50.0
sites = np.arange(-600, 601)
profile = (1 + (sites * spacing / width)**2)**-1.5
born_sum = abs(np.sum(profile * np.exp(2j * q * sites)))**2 / v**2
assert abs(loss(1e-3 * profile) / (1e-6 * born_sum) - 1) < 0.01
wide_same_peak = loss(tip * profile)
wide_same_sum = loss(tip * profile / profile.sum())


# Thermal average over the band, midpoint rule in wave number
def thermal(temperature):
    kT = const.k * temperature / meV
    M = 40000
    grid = (np.arange(M) + 0.5) * np.pi / M
    E = 2 * hop * (1 - np.cos(grid))
    vel = 2 * hop * np.sin(grid)
    z = (E - energy) / kT
    weight = expit(z) * expit(-z) / kT * vel * np.pi / M
    clean = weight.sum()
    exact = expit(energy / kT) - expit((energy - 4 * hop) / kT)
    assert abs(clean - exact) < 1e-6
    return clean, np.sum(weight * tip**2 / (vel**2 + tip**2))


cold, warm = thermal(0.3), thermal(4.2)

# Finite bias: average the simulated loss over the bias window
bias = 0.1
nodes, weights = np.polynomial.legendre.leggauss(8)
loss_bias = sum(g * loss([tip], energy + bias / 2 * y)
                for y, g in zip(nodes, weights)) / 2

# Closed second subband, all tip matrix elements equal to U
gap = 5.0


def two_modes(U):
    decay = np.exp(-np.arccosh(1 + (gap - energy) / (2 * hop)))
    f = np.exp(1j * q)
    # unknowns: wave values c1, c2 of both modes on the tip site
    matrix = np.array([
        [2 * hop - energy - 2 * hop * f + U, U],
        [U, 2 * hop + gap - energy - 2 * hop * decay + U]])
    source = np.array([hop * (1 / f - f), 0])
    return abs(np.linalg.solve(matrix, source)[0])**2


s = np.sqrt((gap - energy) * (4 * hop + gap - energy))
for U in (-1.0, 0.3, 1.0, 3.0):
    effective = U / (1 + U / s)
    assert abs(two_modes(U) - 1 / (1 + (effective / v)**2)) < 1e-10

T_sim = abs(scatter([tip])[0])**2
parabolic_u2 = tip**2 / (4 * hop * energy)

print(f"effective mass (rough, GaAs)        {mass_ratio} m_e")
print(f"site spacing a                      {spacing:.1f} nm")
print(f"hopping t0                          {hop:.4f} meV")
print(f"band width 4 t0                     {4*hop:.3f} meV")
print(f"Fermi energy above band bottom      {energy:.2f} meV")
print(f"q = k a                             {q:.5f} rad")
print(f"Fermi wavelength                    {2*np.pi/q*spacing:.2f} nm")
print(f"v = 2 t0 sin q                      {v:.4f} meV")
print(f"tip shift U                         {tip:.2f} meV")
print(f"u = U/v                             {u:.5f}")
print(f"u^2 (second-order loss)             {u**2:.6f}")
print(f"simulated transmission T            {T_sim:.6f}")
print(f"simulated change of G               {T_sim-1:.6f} x 2e^2/h")
print(f"2e^2/h                              {G0:.4f} uS")
print(f"simulated change of G               {(T_sim-1)*G0:.4f} uS")
print(f"U at which u^2 is 1% too large      {0.1*v:.4f} meV")
for U in (0.1, 0.2, 0.5, 1.0, 2.0, 5.0):
    print(f"U={U:.1f} meV: simulated loss {loss([U]):.7f},"
          f" u^2 {(U/v)**2:.7f}")
print(f"order of loss, single site          {order_clean:.5f}")
print(f"order of loss, irregular tip        {order_random:.5f}")
print(f"coefficient of u^4 in T, at u=0.05  {next_coefficient:.4f}")
print(f"spread of T over clean scan < 1e-11 {np.ptp(scan_clean) < 1e-11}")
print(f"fixed defect W                      {defect:.2f} meV")
print(f"defect reflection probability       {1-T_def_sim:.6f}")
print(f"fringe period, half wavelength      {np.pi/q*spacing:.2f} nm")
print(f"first-order size per meV of U       {first_order_size:.6f} /meV")
print(f"U=0.1 meV: first-order size         {first_order_size*weak:.6f}")
print(f"U=0.1 meV: second-order u^2         {(weak/v)**2:.6f}")
print(f"U=0.1 meV scan 10-300 nm: dT min    {min(fringe):.6f}")
print(f"U=0.1 meV scan 10-300 nm: dT max    {max(fringe):.6f}")
print(f"U=1 meV scan 10-300 nm: dT min      {min(fringe_strong):.6f}")
print(f"U=1 meV scan 10-300 nm: dT max      {max(fringe_strong):.6f}")
print(f"wide tip length d                   {width:.1f} nm")
print(f"wide tip, same peak: loss           {wide_same_peak:.3e}")
print(f"wide tip, same peak: weak-tip law   {tip**2*born_sum:.3e}")
print(f"wide tip, same summed shift: loss   {wide_same_sum:.3e}")
print(f"0.3 K: clean G, loss (2e^2/h)       {cold[0]:.6f}, {cold[1]:.6f}")
print(f"4.2 K: clean G, loss (2e^2/h)       {warm[0]:.6f}, {warm[1]:.6f}")
print(f"bias 0.1 mV: mean loss              {loss_bias:.6f}")
print(f"parabolic band: u^2                 {parabolic_u2:.6f}")
print(f"second subband spacing              {gap:.1f} meV")
print(f"closed-subband energy s             {s:.4f} meV")
print(f"with closed subband, U=+1 meV: loss {1-two_modes(1.0):.6f}")
print(f"with closed subband, U=-1 meV: loss {1-two_modes(-1.0):.6f}")
print("all good")
```

Printed output:

```
effective mass (rough, GaAs)        0.067 m_e
site spacing a                      10.0 nm
hopping t0                          5.6865 meV
band width 4 t0                     22.746 meV
Fermi energy above band bottom      2.00 meV
q = k a                             0.60210 rad
Fermi wavelength                    104.35 nm
v = 2 t0 sin q                      6.4415 meV
tip shift U                         1.00 meV
u = U/v                             0.15524
u^2 (second-order loss)             0.024101
simulated transmission T            0.976466
simulated change of G               -0.023534 x 2e^2/h
2e^2/h                              77.4809 uS
simulated change of G               -1.8234 uS
U at which u^2 is 1% too large      0.6441 meV
U=0.1 meV: simulated loss 0.0002410, u^2 0.0002410
U=0.2 meV: simulated loss 0.0009631, u^2 0.0009640
U=0.5 meV: simulated loss 0.0059891, u^2 0.0060252
U=1.0 meV: simulated loss 0.0235337, u^2 0.0241008
U=2.0 meV: simulated loss 0.0879269, u^2 0.0964034
U=5.0 meV: simulated loss 0.3759833, u^2 0.6025211
order of loss, single site          1.99999
order of loss, irregular tip        2.00021
coefficient of u^4 in T, at u=0.05  0.9975
spread of T over clean scan < 1e-11 True
fixed defect W                      0.50 meV
defect reflection probability       0.005989
fringe period, half wavelength      52.18 nm
first-order size per meV of U       0.023885 /meV
U=0.1 meV: first-order size         0.002388
U=0.1 meV: second-order u^2         0.000241
U=0.1 meV scan 10-300 nm: dT min    -0.002618
U=0.1 meV scan 10-300 nm: dT max    0.002136
U=1 meV scan 10-300 nm: dT min      -0.045972
U=1 meV scan 10-300 nm: dT max      0.000065
wide tip length d                   50.0 nm
wide tip, same peak: loss           7.035e-03
wide tip, same peak: weak-tip law   1.507e-04
wide tip, same summed shift: loss   2.323e-06
0.3 K: clean G, loss (2e^2/h)       1.000000, 0.023545
4.2 K: clean G, loss (2e^2/h)       0.996034, 0.027187
bias 0.1 mV: mean loss              0.023538
parabolic band: u^2                 0.021982
second subband spacing              5.0 meV
closed-subband energy s             8.7885 meV
with closed subband, U=+1 meV: loss 0.019058
with closed subband, U=-1 meV: loss 0.029773
all good
```
